# Mulliken and Löwdin Populations, and How a Diffuse Function Shifts Them: a program that tests the result

```python
# Result under test: Mulliken populations diag(P S) and Lowdin populations
# diag(S^1/2 P S^1/2) both sum to the electron number N. For two orbitals with
# overlap s, the Lowdin population difference is sqrt(1-s^2) times Mulliken's.
# Adding a basis function at fixed wavefunction leaves Mulliken populations
# unchanged but changes Lowdin ones; orbital relaxation changes both.
# P: closed-shell density matrix, S: overlap matrix, C: occupied orbitals.
# Systems: a two-electron model bond, and RHF/STO-3G water.
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, dft

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANG = physical_constants["Bohr radius"][0] * 1e10


def matrix_power(S, power):
    values, vectors = np.linalg.eigh(S)
    assert values.min() > 0
    return (vectors * values**power) @ vectors.T


def populations(P, S):
    root = matrix_power(S, 0.5)
    return np.diag(P @ S).copy(), np.diag(root @ P @ root).copy()


def two_orbital_case(s, ca, cb):
    S = np.array([[1.0, s], [s, 1.0]])
    c = np.array([ca, cb], dtype=float)
    c /= np.sqrt(c @ S @ c)
    return S, c, 2 * np.outer(c, c)


# Closed forms for two orbitals against explicit matrix algebra
for s in (-0.7, -0.2, 0.1, 0.4, 0.85):
    for cb in (-1.7, -0.3, 0.2, 0.5, 2.5):
        S, c, P = two_orbital_case(s, 1.0, cb)
        mull, low = populations(P, S)
        u = (np.sqrt(1 + s) + np.sqrt(1 - s)) / 2
        v = (np.sqrt(1 + s) - np.sqrt(1 - s)) / 2
        cross = 2 * s * c[0] * c[1]
        assert np.allclose(mull, 2 * c**2 + cross, atol=1e-12)
        assert np.allclose(low, [2 * (u*c[0] + v*c[1])**2,
                                 2 * (v*c[0] + u*c[1])**2], atol=1e-12)
        assert abs(mull.sum() - 2) < 1e-12 and abs(low.sum() - 2) < 1e-12
        assert abs((low[0] - low[1])
                   - np.sqrt(1 - s*s) * (mull[0] - mull[1])) < 1e-12

# Hand-sized example
s = 0.4
S2, c2, P2 = two_orbital_case(s, 2.0, 1.0)
m2, l2 = populations(P2, S2)
root2 = matrix_power(S2, 0.5)
print(f"Model: overlap s = {s:.1f}, coefficient ratio = {c2[0]/c2[1]:.1f}")
print(f"Model: c_a = {c2[0]:.4f}, c_b = {c2[1]:.4f}")
print(f"Model: P_aa = {P2[0,0]:.4f}, P_ab = {P2[0,1]:.4f}, P_bb = {P2[1,1]:.4f}")
print(f"Model: S^1/2 diagonal u = {root2[0,0]:.4f}, off-diagonal v = {root2[0,1]:.4f}")
print(f"Model Mulliken a, b, sum = {m2[0]:.4f}, {m2[1]:.4f}, {m2.sum():.4f} electrons")
print(f"Model Lowdin a, b, sum = {l2[0]:.4f}, {l2[1]:.4f}, {l2.sum():.4f} electrons")
print(f"Model a-b difference: Mulliken {m2[0]-m2[1]:.4f}, Lowdin {l2[0]-l2[1]:.4f} electrons")
print(f"Model factor sqrt(1-s^2) = {np.sqrt(1-s*s):.4f}")

# An orbital with a negative Mulliken population
Sn, cn, Pn = two_orbital_case(s, 1.0, -0.2)
mn, ln = populations(Pn, Sn)
assert mn[1] < 0 and mn[0] > 2 and ln.min() >= 0 and ln.max() <= 2
print(f"Ratio c_b/c_a = {cn[1]/cn[0]:.1f}: Mulliken a, b = {mn[0]:.4f}, {mn[1]:.4f} electrons")
print(f"Ratio c_b/c_a = {cn[1]/cn[0]:.1f}: Lowdin a, b = {ln[0]:.4f}, {ln[1]:.4f} electrons")

# Third function d on centre b, wavefunction unchanged
S3 = np.array([[1, s, 0.3], [s, 1, 0.6], [0.3, 0.6, 1]])
P3 = np.zeros((3, 3))
P3[:2, :2] = P2
m3, l3 = populations(P3, S3)
assert np.allclose(m3, [m2[0], m2[1], 0], atol=1e-12)
assert abs(l3.sum() - 2) < 1e-12 and l3[2] > 1e-3
print(f"Model added d: overlap with a = {S3[0,2]:.1f}, with b = {S3[1,2]:.1f}")
print(f"Model fixed orbital, Mulliken a, b, d = {m3[0]:.4f}, {m3[1]:.4f}, {m3[2]:.4f} electrons")
print(f"Model fixed orbital, Lowdin a, b, d = {l3[0]:.4f}, {l3[1]:.4f}, {l3[2]:.4f} electrons")
print(f"Model fixed orbital, Lowdin centre b total = {l3[1]+l3[2]:.4f} electrons")

# Water: chosen geometry and diffuse exponent
bond, angle, exponent = 0.96, 104.5, 0.05
half = np.radians(angle / 2)
x, z = bond * np.sin(half) / BOHR_ANG, bond * np.cos(half) / BOHR_ANG
atoms = [["O", (0, 0, 0)], ["H", (x, 0, z)], ["H", (-x, 0, z)]]


def build_water(diffuse_on=None):
    basis = {el: list(gto.basis.load("sto-3g", el)) for el in ("O", "H")}
    if diffuse_on:
        basis[diffuse_on].append([0, [exponent, 1.0]])
    return gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)


def solve(mol, start=None):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel(dm0=start)
    assert mf.converged
    return mf


def atom_sums(mol, values):
    return np.array([values[a[2]:a[3]].sum() for a in mol.aoslice_by_atom()])


def quadrature_check(mol, mf, S, mull, low):
    # Populations from real-space integrals with the orbitals themselves
    ao = dft.numint.eval_ao(mol, grid.coords)
    C = mf.mo_coeff[:, mf.mo_occ > 0]
    psi = ao @ C
    weighted = psi * grid.weights[:, None]
    density = 2 * np.sum(psi**2, axis=1)
    mull_grid = 2 * np.sum(C * (ao.T @ weighted), axis=1)
    orthogonal = ao @ matrix_power(S, -0.5)
    low_grid = 2 * np.sum((orthogonal.T @ weighted)**2, axis=1)
    # Tolerance allows for the finite atom-centred integration grid
    assert abs(grid.weights @ density - 10) < 1e-3
    assert np.allclose(mull_grid, mull, atol=1e-3)
    assert np.allclose(low_grid, low, atol=1e-3)
    return density


def dipole(mol, mf):
    vector = mf.dip_moment(mol, mf.make_rdm1(), unit="AU", verbose=0)
    return np.linalg.norm(vector) * BOHR_ANG


mol0 = build_water()
grid = dft.gen_grid.Grids(mol0)
grid.level = 4
grid.build()
mf0 = solve(mol0)
P0, S0 = mf0.make_rdm1(), mol0.intor("int1e_ovlp")
mu0, lo0 = populations(P0, S0)
density0 = quadrature_check(mol0, mf0, S0, mu0, lo0)
M0, L0 = atom_sums(mol0, mu0), atom_sums(mol0, lo0)
assert abs(M0.sum() - 10) < 1e-9 and abs(L0.sum() - 10) < 1e-9
assert lo0.min() > -1e-10 and lo0.max() < 2 + 1e-10
print(f"Water: O-H = {bond:.2f} angstrom, angle = {angle:.1f} degrees")
print(f"Water: diffuse s exponent = {exponent:.2f} bohr^-2")
print(f"STO-3G: functions = {mol0.nao}, energy = {mf0.e_tot*HARTREE_EV:.3f} eV")
print(f"STO-3G Mulliken O, each H, sum = {M0[0]:.4f}, {M0[1]:.4f}, {M0.sum():.4f} electrons")
print(f"STO-3G Lowdin O, each H, sum = {L0[0]:.4f}, {L0[1]:.4f}, {L0.sum():.4f} electrons")
print(f"STO-3G dipole = {dipole(mol0, mf0):.4f} e angstrom")

for element in ("O", "H"):
    mol = build_water(element)
    S = mol.intor("int1e_ovlp")
    loc = mol.ao_loc_nr()
    added = [loc[i] for i in range(mol.nbas) if mol.bas_nprim(i) == 1]
    old = [i for i in range(mol.nao) if i not in added]
    assert len(added) == (1 if element == "O" else 2)
    assert np.allclose(S[np.ix_(old, old)], S0, atol=1e-10)

    # Same wavefunction described in the larger basis
    padded = np.zeros_like(S)
    padded[np.ix_(old, old)] = P0
    mull_fixed, low_fixed = populations(padded, S)
    MF, LF = atom_sums(mol, mull_fixed), atom_sums(mol, low_fixed)
    assert np.allclose(MF, M0, atol=1e-9)
    assert abs(LF.sum() - 10) < 1e-9
    assert low_fixed[added].min() > 1e-4
    assert abs(LF[0] - L0[0]) > 1e-4

    # Relaxed wavefunction
    mf = solve(mol, padded)
    mull, low = populations(mf.make_rdm1(), S)
    density = quadrature_check(mol, mf, S, mull, low)
    M, L = atom_sums(mol, mull), atom_sums(mol, low)
    assert mf.e_tot < mf0.e_tot - 1e-6
    assert abs(M.sum() - 10) < 1e-9 and abs(L.sum() - 10) < 1e-9
    assert abs(M[0] - M0[0]) > 1e-4 and abs(L[0] - L0[0]) > 1e-4
    assert low.min() > -1e-10 and low.max() < 2 + 1e-10
    moved = 0.5 * grid.weights @ np.abs(density - density0)
    tag = f"Diffuse on {element}"
    print(f"{tag}: functions = {mol.nao}, smallest S eigenvalue = {np.linalg.eigvalsh(S)[0]:.4f}")
    print(f"{tag}: energy change = {(mf.e_tot-mf0.e_tot)*HARTREE_EV:.4f} eV")
    print(f"{tag}, fixed orbitals: Mulliken O = {MF[0]:.4f}, Lowdin O = {LF[0]:.4f} electrons")
    print(f"{tag}, relaxed Mulliken O, each H, sum = {M[0]:.4f}, {M[1]:.4f}, {M.sum():.4f} electrons")
    print(f"{tag}, relaxed Lowdin O, each H, sum = {L[0]:.4f}, {L[1]:.4f}, {L.sum():.4f} electrons")
    print(f"{tag}: O shift Mulliken = {M[0]-M0[0]:+.4f}, Lowdin = {L[0]-L0[0]:+.4f} electrons")
    print(f"{tag}: Lowdin O shift, fixed part = {LF[0]-L0[0]:+.4f}, relaxation = {L[0]-LF[0]:+.4f} electrons")
    print(f"{tag}: added functions hold Mulliken {mull[added].sum():.4f}, Lowdin {low[added].sum():.4f} electrons")
    print(f"{tag}: half integral of |density change| = {moved:.4f} electrons")
    print(f"{tag}: dipole = {dipole(mol, mf):.4f} e angstrom")

print("all tests passed")
```

It prints:

```
Model: overlap s = 0.4, coefficient ratio = 2.0
Model: c_a = 0.7785, c_b = 0.3892
Model: P_aa = 1.2121, P_ab = 0.6061, P_bb = 0.3030
Model: S^1/2 diagonal u = 0.9789, off-diagonal v = 0.2043
Model Mulliken a, b, sum = 1.4545, 0.5455, 2.0000 electrons
Model Lowdin a, b, sum = 1.4166, 0.5834, 2.0000 electrons
Model a-b difference: Mulliken 0.9091, Lowdin 0.8332 electrons
Model factor sqrt(1-s^2) = 0.9165
Ratio c_b/c_a = -0.2: Mulliken a, b = 2.0909, -0.0909 electrons
Ratio c_b/c_a = -0.2: Lowdin a, b = 1.9998, 0.0002 electrons
Model added d: overlap with a = 0.3, with b = 0.6
Model fixed orbital, Mulliken a, b, d = 1.4545, 0.5455, 0.0000 electrons
Model fixed orbital, Lowdin a, b, d = 1.3839, 0.5213, 0.0948 electrons
Model fixed orbital, Lowdin centre b total = 0.6161 electrons
Water: O-H = 0.96 angstrom, angle = 104.5 degrees
Water: diffuse s exponent = 0.05 bohr^-2
STO-3G: functions = 7, energy = -2039.856 eV
STO-3G Mulliken O, each H, sum = 8.3637, 0.8182, 10.0000 electrons
STO-3G Lowdin O, each H, sum = 8.2518, 0.8741, 10.0000 electrons
STO-3G dipole = 0.3586 e angstrom
Diffuse on O: functions = 8, smallest S eigenvalue = 0.2819
Diffuse on O: energy change = -0.3824 eV
Diffuse on O, fixed orbitals: Mulliken O = 8.3637, Lowdin O = 8.3116 electrons
Diffuse on O, relaxed Mulliken O, each H, sum = 8.3487, 0.8256, 10.0000 electrons
Diffuse on O, relaxed Lowdin O, each H, sum = 8.3101, 0.8449, 10.0000 electrons
Diffuse on O: O shift Mulliken = -0.0150, Lowdin = +0.0583 electrons
Diffuse on O: Lowdin O shift, fixed part = +0.0597, relaxation = -0.0015 electrons
Diffuse on O: added functions hold Mulliken -0.0011, Lowdin 0.1118 electrons
Diffuse on O: half integral of |density change| = 0.0871 electrons
Diffuse on O: dipole = 0.4292 e angstrom
Diffuse on H: functions = 9, smallest S eigenvalue = 0.1389
Diffuse on H: energy change = -0.1708 eV
Diffuse on H, fixed orbitals: Mulliken O = 8.3637, Lowdin O = 8.2115 electrons
Diffuse on H, relaxed Mulliken O, each H, sum = 8.3609, 0.8195, 10.0000 electrons
Diffuse on H, relaxed Lowdin O, each H, sum = 8.2078, 0.8961, 10.0000 electrons
Diffuse on H: O shift Mulliken = -0.0027, Lowdin = -0.0441 electrons
Diffuse on H: Lowdin O shift, fixed part = -0.0404, relaxation = -0.0037 electrons
Diffuse on H: added functions hold Mulliken -0.0064, Lowdin 0.1378 electrons
Diffuse on H: half integral of |density change| = 0.0372 electrons
Diffuse on H: dipole = 0.3860 e angstrom
all tests passed
```
